# What moves the saturation current of a ballistic Ge pFET?

**Question.** A strained Ge pFET has a light in-plane hole mass $m^*=$ 0.1 $m_0$, where $m_0$ is the free-electron mass. It is ballistic and saturated. How do its current and saturation voltage respond when we change, one at a time, the gate overdrive, the mass, the number of subbands, or the temperature?

## Premises and conventions

- Hole energy $\varepsilon$ is counted from the subband edge at the top of the source–drain barrier and increases with hole kinetic energy. Voltages and currents are magnitudes, and $q>0$.
- The model has $g_v$ equivalent, isotropic, parabolic subbands, each with twofold spin degeneracy. We assume $g_v=$ 1 at the start.
- Holes cross the barrier top without scattering or tunnelling. The source fills states moving towards the drain, and the drain fills states moving back.
- The gate alone controls the barrier top, through a constant capacitance per area $C_{ins}$, assumed to be 0.03 F/m². The overdrive $V_{ov}=|V_G-V_T|$ is assumed to be 0.4 V. At $V_{ov}=0$ the subband edge meets the source Fermi level; $V_T$ stays fixed in every change below.
- The starting point is the limit $T\to0$.

## The law we need

In saturation only the source-filled half of $k$-space is occupied. Integrating over that half gives

$$n_s=\frac{g_v m^* k_BT}{2\pi\hbar^2}F_0(\eta),\qquad v_{inj}=v_T\frac{F_{1/2}(\eta)}{F_0(\eta)},\qquad v_T=\sqrt{\frac{2k_BT}{\pi m^*}}.$$

Here $n_s$ is the hole sheet density at the barrier top, $\eta k_BT$ is the filling energy set by the source Fermi level, and

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}}.$$

As $T\to0$, the occupied region becomes a half-disc of radius $k_F=\sqrt{4\pi n_s/g_v}$. The mean speed in it is $2v_F/3$ with $v_F=\hbar k_F/m^*$, and the mean of $\cos\theta$ over the forward half-plane is $2/\pi$. Therefore

$$v_{inj}=\frac{4v_F}{3\pi}=\frac{8\hbar}{3m^*}\sqrt{\frac{n_s}{\pi g_v}}.$$

Multiplying by the charge $qn_s=C_{inv}V_{ov}$ gives the three-halves law:

$$\frac{I_{sat}}{W}=\frac{8\hbar}{3m^*\sqrt{\pi q g_v}}\,(C_{inv}V_{ov})^{3/2}.$$

The filling energy is $E_F=2\pi\hbar^2n_s/(g_vm^*)$. The drain fills its half only up to $E_F-qV_D$, so that half empties when

$$qV_{DSAT}=E_F=\frac{2\pi\hbar^2n_s}{g_vm^*}.$$

At larger $V_D$ neither the charge nor the current depends on $V_D$.

**What is inside $C_{inv}$?** Part of the overdrive goes into filling the band: $qn_s=C_{ins}(V_{ov}-E_F/q)$. With $C_q=q^2g_vm^*/(2\pi\hbar^2)$ and $r=C_{ins}/C_q$, this gives

$$C_{inv}=\frac{C_{ins}}{1+r},\qquad V_{DSAT}=\frac{r}{1+r}V_{ov},\qquad r\propto\frac{1}{g_vm^*}.$$

So changing the mass or the number of subbands also changes the charge.

**Starting values for the model.** $r=$ 0.896, $n_s=$ 3.95 × 10¹² cm⁻², $v_{inj}=$ 3.46 × 10⁵ m/s, $I_{sat}/W=$ 2.19 A/mm and $V_{DSAT}=$ 0.189 V.

## Change 1: raise the overdrive by half

**Reasoning.** More overdrive adds holes. The added holes occupy faster states, so the mean velocity rises too. The current must grow by more than the charge does.

**Calculation.** $C_{inv}$ does not depend on $V_{ov}$. The charge and $V_{DSAT}$ grow by the factor 3/2, the velocity by $\sqrt{3/2}$, and the current by $(3/2)^{3/2}=$ 1.84.

## Change 2: halve the mass

**Reasoning.** At fixed charge, $I_{sat}\propto1/m^*$, so the current would double. At fixed overdrive there is an opposing effect: a lighter band has fewer states per energy, its filling takes more of the overdrive, and the charge falls. To see which effect wins, differentiate at fixed $V_{ov}$ and $C_{ins}$:

$$\frac{d\ln I_{sat}}{d\ln m^*}=-1+\frac{3}{2}\frac{r}{1+r}=\frac{r-2}{2(1+r)}.$$

A lighter mass helps as long as $r<2$. Halving the mass takes $r$ from 0.896 to 1.79, which is still below 2, so the current rises.

**Calculation.** The current factor is

$$2\left(\frac{1+r}{1+2r}\right)^{3/2},$$

which equals 1.12. The charge changes by the factor 0.679 and the velocity by 1.65. The lost charge cancels most of the doubling expected at fixed charge. $V_{DSAT}$ rises by the factor 1.36, because the remaining holes fill the lighter band to a higher energy.

## Change 3: two equivalent subbands instead of one

**Reasoning.** At fixed charge, $I_{sat}\propto g_v^{-1/2}$: the holes spread over more states, fill them to a lower energy and move more slowly. At fixed overdrive, the lower filling energy leaves more voltage across $C_{ins}$, which adds charge. Doubling $g_v$ halves $r$ and multiplies the current by

$$\frac{1}{\sqrt2}\left(\frac{1+r}{1+r/2}\right)^{3/2}.$$

This factor exceeds 1 when

$$r>\frac{2^{1/3}-1}{1-2^{-2/3}},$$

a threshold of 0.702. Our starting $r$ lies above it, so the current rises even though the holes slow down.

**Calculation.** The charge factor is 1.31, the velocity factor 0.809 and the current factor 1.06. At fixed charge the current factor would have been 0.707, a decrease. $V_{DSAT}$ falls by the factor 0.655.

## Change 4: warm the device from the zero-temperature limit to 300 K

**Reasoning.** At $T\to0$ the holes occupy the slowest forward half-disc that can hold them. At the same density, thermal smearing moves some of them to faster states, so $v_{inj}$ rises. The charge also rises slightly: $F_0(\eta)=\ln(1+e^\eta)>\eta$, so a given charge needs a smaller filling energy $\eta k_BT$ than at $T\to0$. Both effects increase the current.

**Calculation.** The gate condition becomes

$$\frac{qV_{ov}}{k_BT}=\eta+\frac{F_0(\eta)}{r}.$$

Its solution is $\eta=$ 7.31. With the full expression for $v_{inj}$, the current increases by 2.3 percent. The leading Sommerfeld term, $\frac{\pi^2}{8}(k_BT/E_F)^2$ with $E_F$ from the starting point, gives 2.3 percent. The charge contributes an increase of 0.004 percent; the rest comes from velocity.

## Summary

Each entry is the new value divided by the starting value.

| Change | Charge | Velocity | Current | $V_{DSAT}$ |
|---|---|---|---|---|
| Overdrive × 3/2 | 1.50 | 1.22 | 1.84 | 1.50 |
| Mass × 1/2 | 0.679 | 1.65 | 1.12 | 1.36 |
| Subbands × 2 | 1.31 | 0.809 | 1.06 | 0.655 |
| Warming to 300 K | 1.00 | 1.02 | 1.02 | not defined |

The last entry is left undefined because the drain-filled half empties at a sharp voltage only in the limit $T\to0$.

When you predict a response, first state what is held fixed. For the mass, fixed charge and fixed overdrive give the same sign here but different sizes. For the number of subbands, they give opposite signs.